# Gompertz Switching Fields and Their Logarithmic Ramp-Rate Shift: test program

```python
"""
Result under test: a region that switches at its first nucleation event, with
nucleation rate k(E) = k0*exp(E/Es), driven by the ramp E = r*t from E = 0, has
    S(E) = exp(-eta*(exp(E/Es) - 1)),   eta = k0*Es/r     (Gompertz law),
and for eta << 1 its switching field rises by Es*ln(10) per decade of r.
S: probability of being unswitched, k0: rate at zero field, Es: field scale,
r: ramp rate. Fields are in MV/cm, times in s, ramp rates in MV/cm/s.
The barrier model is U = U0 - 2*Ps*V*E, with polarization Ps and activation
volume V, so that Es = kB*T/(2*Ps*V) and k0 = nu*exp(-U0/(kB*T)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import exp1

MV_PER_CM = 1e8  # V/m

# Rough round inputs in the regime of a hafnium zirconium oxide film
polarization_uC = 20.0       # uC/cm2
volume_nm3 = 2.0             # nm3
barrier_eV = 0.90            # eV, extrapolated to zero field
attempt_rate = 1e12          # 1/s
temperature = 300.0          # K
ramp = 1e4                   # MV/cm/s
thickness_nm = 10.0          # nm
hot_temperature = 358.0      # K
barrier_spread_eV = 0.05     # eV
wall_speed = 0.1             # m/s
growth_distance_nm = 10.0    # nm
breakdown_field = 4.0        # MV/cm

# Energy gained per unit field, in J per (V/m)
coupling = 2 * polarization_uC * 1e-2 * volume_nm3 * 1e-27


def rate_parameters(kelvin, barrier=barrier_eV):
    """Field scale (MV/cm) and zero-field rate (1/s)."""
    thermal = const.k * kelvin
    scale = thermal / coupling / MV_PER_CM
    return scale, attempt_rate * np.exp(-barrier * const.e / thermal)


def gompertz(field, scale, eta):
    return np.exp(-eta * np.expm1(field / scale))


def numeric_statistics(rate, ramp_rate, top, points=100001):
    """Mean, standard deviation, median, mode by integrating the hazard."""
    field = np.linspace(0.0, top, points)
    k = rate(field)
    hazard = cumulative_trapezoid(k / ramp_rate, field, initial=0.0)
    survival = np.exp(-hazard)
    mean = trapezoid(survival, field)
    second = 2 * trapezoid(field * survival, field)
    median = np.interp(np.log(2), hazard, field)
    mode = field[np.argmax(k * survival)]
    return mean, np.sqrt(second - mean**2), median, mode


Es, k0 = rate_parameters(temperature)
eta_example = k0 * Es / ramp


def exponential_rate(field):
    return k0 * np.exp(field / Es)


# Survival from independent trials in short time intervals
trial_error = 0.0
for eta, top in ((0.3, 5 * Es), (eta_example, 1.2)):
    r = k0 * Es / eta
    steps = 200000
    dt = top / r / steps
    middle_times = (np.arange(steps) + 0.5) * dt
    log_stay = np.log1p(-exponential_rate(r * middle_times) * dt)
    product = np.exp(np.cumsum(log_stay))
    end_fields = r * dt * np.arange(1, steps + 1)
    error = np.max(np.abs(product - gompertz(end_fields, Es, eta)))
    trial_error = max(trial_error, error)
# The finite interval leaves an error of order 1e-5
assert trial_error < 5e-5

# Mode, median, mean and their slopes, for slow and fast ramps
for eta in (3.0, 0.3, eta_example):
    r = k0 * Es / eta
    top = Es * np.log1p(40 / eta)
    mean, sd, median, mode = numeric_statistics(exponential_rate, r, top)
    assert abs(mean / (Es * np.exp(eta) * exp1(eta)) - 1) < 1e-6
    assert abs(median / (Es * np.log1p(np.log(2) / eta)) - 1) < 1e-6
    assert abs(mode - Es * max(0.0, np.log(1 / eta))) < 2 * top / 100000
    d = 0.01
    up = numeric_statistics(exponential_rate, r * np.exp(d), top)
    down = numeric_statistics(exponential_rate, r * np.exp(-d), top)
    mean_slope = (up[0] - down[0]) / (2 * d)
    median_slope = (up[2] - down[2]) / (2 * d)
    # Tolerance covers the finite difference in the logarithm of r
    assert abs(mean_slope - (Es - eta * mean)) < 1e-4 * Es
    expected = Es * np.log(2) / (eta + np.log(2))
    assert abs(median_slope - expected) < 1e-4 * Es

# Leading error of the logarithmic mean
eta = 1e-3
mean_small = numeric_statistics(
    exponential_rate, k0 * Es / eta, Es * np.log1p(40 / eta))[0]
residual = mean_small / Es - (np.log(1 / eta) - np.euler_gamma)
predicted_residual = eta * (1 - np.euler_gamma + np.log(1 / eta))
assert abs(residual / predicted_residual - 1) < 0.01

# Slow ramp: the mean tends to r/k0
eta_slow = 50.0
r_slow = k0 * Es / eta_slow
mean_slow = numeric_statistics(
    exponential_rate, r_slow, Es * np.log1p(40 / eta_slow))[0]
slow_ratio = mean_slow / (r_slow / k0)
assert abs(slow_ratio - 1) < 1 / eta_slow

# Worked example and its shift with ramp rate
mean, sd, median, mode = numeric_statistics(exponential_rate, ramp, 1.5)
decade_shift = Es * np.log(10)
assert abs(sd / (np.pi * Es / np.sqrt(6)) - 1) < 1e-5
medians = {}
for decade in (-2, -1, 0, 1, 2):
    medians[decade] = numeric_statistics(
        exponential_rate, ramp * 10.0**decade, 2.0)[2]
for decade in (-2, -1, 0, 1):
    step = medians[decade + 1] - medians[decade]
    assert abs(step / decade_shift - 1) < 1e-5

# Curved barrier: Merz rate with equal value and slope at the mode
reference = Es * np.log(1 / eta_example)
merz_field = reference**2 / Es


def merz_rate(field):
    inverse = 1 / np.maximum(field, 1e-6)
    return (ramp / Es) * np.exp(merz_field * (1 / reference - inverse))


merz_medians = {}
for decade in (-2, 0, 2):
    merz_medians[decade] = numeric_statistics(
        merz_rate, ramp * 10.0**decade, 2.0)[2]
assert abs(merz_medians[0] - medians[0]) < 0.3 * Es
assert merz_medians[-2] > medians[-2] and merz_medians[2] > medians[2]

# Many grains with a Gaussian spread of the barrier
nodes, weights = np.polynomial.hermite.hermgauss(21)
weights = weights / weights.sum()


def film_statistics(ramp_rate):
    first = second = 0.0
    for node, weight in zip(nodes, weights):
        barrier = barrier_eV + np.sqrt(2) * barrier_spread_eV * node
        rate0 = rate_parameters(temperature, barrier)[1]
        m, s, _, _ = numeric_statistics(
            lambda f: rate0 * np.exp(f / Es), ramp_rate, 3.0, 20001)
        first += weight * m
        second += weight * (m**2 + s**2)
    return first, np.sqrt(second - first**2)


film_mean, film_sd = film_statistics(ramp)
film_shift = film_statistics(10 * ramp)[0] - film_mean
disorder_sd = barrier_spread_eV * const.e / coupling / MV_PER_CM
assert abs(film_sd / np.hypot(sd, disorder_sd) - 1) < 1e-3
assert abs(film_shift / decade_shift - 1) < 1e-3

# Higher temperature of use
Es_hot, k0_hot = rate_parameters(hot_temperature)
hot_median = numeric_statistics(
    lambda f: k0_hot * np.exp(f / Es_hot), ramp, 2.0)[2]

# Growth lag, return switching, remaining barrier, tunnelling
growth_time = growth_distance_nm * 1e-9 / wall_speed
growth_lag = ramp * growth_time
x = np.linspace(0.0, 40.0, 100001)
switched = -np.expm1(-eta_example * np.expm1(x))
returns = eta_example * trapezoid(np.exp(-x) * switched, x)
assert returns < eta_example
remaining_eV = barrier_eV - coupling * mode * MV_PER_CM / const.e
vanishing_field = barrier_eV * const.e / coupling / MV_PER_CM
assert mode < vanishing_field < breakdown_field
tunnel_temperature = const.h * attempt_rate / (2 * np.pi * const.k)


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Input polarization Ps", polarization_uC, "uC/cm2", ".1f")
show("Input activation volume", volume_nm3, "nm3", ".1f")
show("Input extrapolated barrier U0", barrier_eV, "eV", ".2f")
show("Input attempt rate nu", attempt_rate, "1/s", ".1e")
show("Input temperature", temperature, "K", ".0f")
show("Input ramp rate r", ramp, "MV/cm/s", ".1e")
show("Input film thickness", thickness_nm, "nm", ".0f")
show("Thermal energy kB*T", const.k * temperature / const.e, "eV", ".5f")
show("Field scale Es", Es, "MV/cm", ".5f")
show("Zero-field rate k0", k0, "1/s", ".3e")
show("Zero-field waiting time 1/k0", 1 / k0, "s", ".0f")
show("eta = k0*Es/r", eta_example, "", ".3e")
show("ln(1/eta)", np.log(1 / eta_example), "", ".3f")
show("Crossover ramp rate k0*Es", k0 * Es, "MV/cm/s", ".2e")
show("Mode", mode, "MV/cm")
show("Median", median, "MV/cm")
show("Mean", mean, "MV/cm")
show("Standard deviation", sd, "MV/cm")
show("Shift per decade Es*ln(10)", decade_shift, "MV/cm")
volts = MV_PER_CM * thickness_nm * 1e-9
show("Median as voltage", median * volts, "V")
show("Shift per decade as voltage", decade_shift * volts, "V")
for decade in (-2, -1, 1, 2):
    show(f"Median at r*10^({decade})", medians[decade], "MV/cm")
for eta in (1.0, 0.1, 0.01):
    slope = 1 - eta * np.exp(eta) * exp1(eta)
    show(f"Slope of mean over Es at eta={eta}", slope, "", ".3f")
show("Slow ramp, eta=50: mean over r/k0", slow_ratio, "", ".4f")
show("Largest error of S against short trials", trial_error, "", ".1e")
show("Error of log mean over Es at eta=0.001", residual, "", ".5f")
show("Its leading estimate", predicted_residual, "", ".5f")
show("Merz activation field Ea", merz_field, "MV/cm", ".2f")
for decade in (-2, 0, 2):
    show(f"Merz median at r*10^({decade})", merz_medians[decade], "MV/cm")
show("Assumed barrier spread", barrier_spread_eV, "eV", ".2f")
show("Field spread from barriers alone", disorder_sd, "MV/cm")
show("Total spread of many grains", film_sd, "MV/cm")
show("Many-grain mean shift per decade", film_shift, "MV/cm")
show("Temperature of hot use", hot_temperature, "K", ".0f")
show("Median in hot use", hot_median, "MV/cm")
show("Shift per decade in hot use", Es_hot * np.log(10), "MV/cm")
show("Assumed wall speed", wall_speed, "m/s", ".1f")
show("Assumed growth distance", growth_distance_nm, "nm", ".0f")
show("Growth time", growth_time * 1e9, "ns", ".0f")
show("Growth lag in field", growth_lag, "MV/cm", ".5f")
show("Growth lag over Es", growth_lag / Es, "", ".4f")
show("Expected return events in ramp", returns, "", ".1e")
show("Barrier left at the mode", remaining_eV, "eV", ".3f")
show("Field where linear barrier vanishes", vanishing_field, "MV/cm", ".3f")
show("Rough breakdown field", breakdown_field, "MV/cm", ".1f")
show("Tunnelling crossover temperature", tunnel_temperature, "K", ".1f")
print("success")
```

Running it gives:

```
Input polarization Ps: 20.0 uC/cm2
Input activation volume: 2.0 nm3
Input extrapolated barrier U0: 0.90 eV
Input attempt rate nu: 1.0e+12 1/s
Input temperature: 300 K
Input ramp rate r: 1.0e+04 MV/cm/s
Input film thickness: 10 nm
Thermal energy kB*T: 0.02585 eV
Field scale Es: 0.05177 MV/cm
Zero-field rate k0: 7.597e-04 1/s
Zero-field waiting time 1/k0: 1316 s
eta = k0*Es/r: 3.934e-09
ln(1/eta): 19.354
Crossover ramp rate k0*Es: 3.93e-05 MV/cm/s
Mode: 1.0020 MV/cm
Median: 0.9831 MV/cm
Mean: 0.9721 MV/cm
Standard deviation: 0.0664 MV/cm
Shift per decade Es*ln(10): 0.1192 MV/cm
Median as voltage: 0.9831 V
Shift per decade as voltage: 0.1192 V
Median at r*10^(-2): 0.7446 MV/cm
Median at r*10^(-1): 0.8638 MV/cm
Median at r*10^(1): 1.1023 MV/cm
Median at r*10^(2): 1.2215 MV/cm
Slope of mean over Es at eta=1.0: 0.404
Slope of mean over Es at eta=0.1: 0.799
Slope of mean over Es at eta=0.01: 0.959
Slow ramp, eta=50: mean over r/k0: 0.9808
Largest error of S against short trials: 1.6e-05
Error of log mean over Es at eta=0.001: 0.00733
Its leading estimate: 0.00733
Merz activation field Ea: 19.39 MV/cm
Merz median at r*10^(-2): 0.8138 MV/cm
Merz median at r*10^(0): 0.9894 MV/cm
Merz median at r*10^(2): 1.2552 MV/cm
Assumed barrier spread: 0.05 eV
Field spread from barriers alone: 0.1001 MV/cm
Total spread of many grains: 0.1202 MV/cm
Many-grain mean shift per decade: 0.1192 MV/cm
Temperature of hot use: 358 K
Median in hot use: 0.8137 MV/cm
Shift per decade in hot use: 0.1423 MV/cm
Assumed wall speed: 0.1 m/s
Assumed growth distance: 10 nm
Growth time: 100 ns
Growth lag in field: 0.00100 MV/cm
Growth lag over Es: 0.0193
Expected return events in ramp: 2.9e-16
Barrier left at the mode: 0.400 eV
Field where linear barrier vanishes: 1.802 MV/cm
Rough breakdown field: 4.0 MV/cm
Tunnelling crossover temperature: 7.6 K
success
```
